# How long heat takes to cross one micrometre of GaN

## A layer that has to be filled with heat

Take a GaN layer of thickness $L=1$ µm. Heat enters its top face at a steady rate $q$ per unit area, and its bottom face is held at a fixed temperature by an ideal heat sink. Let $T$ be the temperature rise above the sink, $k$ the thermal conductivity and $C$ the heat capacity per unit volume.

Long after the heating began, as much heat leaves the bottom as enters the top. The temperature then falls linearly through the layer, from $qL/k$ at the top to zero at the bottom. The mean rise is half the top value, so the heat stored per unit area is

$$
Q=C\cdot\frac{1}{2}\frac{qL}{k}\cdot L=\frac{qCL^2}{2k}.
$$

This heat was delivered at the rate $q$. Even if none of it had leaked into the sink on the way, the delivery would have taken

$$
\frac{Q}{q}=\frac{CL^2}{2k}=\frac{L^2}{2D},\qquad D=\frac{k}{C}.
$$

The flux has cancelled: a stronger source must fill a proportionally larger store. What remains is the thermal diffusivity $D$ and the square of the thickness. One factor of $L$ comes from the amount of material to be warmed, the other from the temperature difference needed to drive the flux through it.

For $D=0.5$ cm²/s this filling time is 10 ns. Since some heat does leak out during filling, the steady profile cannot be complete by then. The layer therefore needs longer than 10 ns to approach it closely.

## The estimate

Drop the factor of one half, which belongs to this particular way of asking the question, and define the diffusion time

$$
t_D=\frac{L^2}{D}=\frac{(10^{-4}\ \text{cm})^2}{0.5\ \text{cm}^2/\text{s}}
=2\times10^{-8}\ \text{s}=20\ \text{ns}.
$$

Heat has no sharp front in this model, so "the time to cross" needs a criterion before it has a definite value. The heat equation shows what all such criteria share and how far they differ.

## The heat equation and its single time scale

Assume that heat flows along $x$ alone, that $k$ and $C$ are constant, and that Fourier's law holds: the flux towards increasing $x$ is $J=-k\,\partial T/\partial x$. A slice between $x$ and $x+dx$ gains heat at the rate $J(x)-J(x+dx)=-(\partial J/\partial x)\,dx$ per unit area. This equals $C\,dx\,\partial T/\partial t$, so

$$
C\frac{\partial T}{\partial t}=k\frac{\partial^2T}{\partial x^2}
\quad\Longrightarrow\quad
\frac{\partial T}{\partial t}=D\frac{\partial^2T}{\partial x^2}.
$$

Now measure distance in units of $L$ and time in units of $L^2/D$, with $x=L\xi$ and $t=(L^2/D)\theta$. The left side becomes $(D/L^2)\,\partial T/\partial\theta$ and the right side $(D/L^2)\,\partial^2T/\partial\xi^2$. The common factor cancels:

$$
\frac{\partial T}{\partial\theta}=\frac{\partial^2T}{\partial\xi^2}.
$$

No material constant is left. The equation is also linear, so the strength of the source drops out of any fraction of a final or imposed temperature. If the boundary conditions bring in no further length or time, the moment at which a given fraction is reached is a pure number times $L^2/D$. Three problems, worked out below, supply several such numbers.

### A spreading pulse

Release a short pulse of heat at $x=0$ in an unbounded body. Its mean square spread is $\langle x^2\rangle=\int x^2T\,dx\big/\int T\,dx$. The denominator is constant because heat is conserved. For the numerator, integrate by parts twice; the boundary terms vanish because $T$ falls off rapidly far away:

$$
\frac{d}{dt}\int x^2T\,dx=D\int x^2\frac{\partial^2T}{\partial x^2}dx
=-2D\int x\frac{\partial T}{\partial x}dx=2D\int T\,dx.
$$

Hence $\langle x^2\rangle=2Dt$, and the root-mean-square spread reaches $L$ at $t=L^2/(2D)=10$ ns. A numerical solution with the body divided into thin cells gives a spread of 1.000 µm at that time.

### A sudden step at the surface

Let a deep body occupy $x>0$, and raise its surface suddenly to $T_s$. No length is given in this problem, so try $T=T_sF(\eta)$ with $\eta=x/(2\sqrt{Dt})$. Since $\partial\eta/\partial t=-\eta/(2t)$ and $(\partial\eta/\partial x)^2=1/(4Dt)$, the heat equation becomes

$$
-\frac{\eta}{2t}F'=D\,\frac{F''}{4Dt}
\quad\Longrightarrow\quad F''=-2\eta F'.
$$

Thus $F'$ is proportional to $e^{-\eta^2}$. The conditions $F(0)=1$ and $F(\infty)=0$ fix the solution:

$$
F(\eta)=\frac{2}{\sqrt\pi}\int_\eta^\infty e^{-z^2}dz=\operatorname{erfc}(\eta).
$$

At depth $L$ and time $t_D$ we have $\eta=1/2$, and the fraction felt is $\operatorname{erfc}(1/2)=0.48$. So 20 ns is close to the time at which half of a surface step is felt one micrometre down. The half-rise itself comes at 22.0 ns. At twice the depth the numerical solution gives 87.9 ns, a ratio of 4.00, as the $L^2$ law requires.

### The heated layer

Return to the layer on its ideal sink, now with the heating switched on at $t=0$. Write $T=q(L-x)/k-u$, where $u$ is the part of the steady profile still missing. The steady part carries the whole flux $q$, so $u$ obeys the heat equation with $\partial u/\partial x=0$ at $x=0$ and $u=0$ at $x=L$. It starts from $u=q(L-x)/k$.

A product $\cos(\kappa x)\,e^{-D\kappa^2t}$ solves the equation and meets the top condition. The bottom condition requires $\cos\kappa L=0$, so $\kappa_nL=(2n+1)\pi/2$ with $n=0,1,2,\dots$ These cosines are mutually orthogonal on the layer, and the square of each integrates to $L/2$. The coefficients are therefore

$$
b_n=\frac{2}{L}\,\frac{q}{k}\int_0^L(L-x)\cos\kappa_nx\,dx .
$$

Integrating by parts, the boundary term $(L-x)\sin(\kappa_nx)/\kappa_n$ vanishes at both ends. What remains is

$$
\frac{1}{\kappa_n}\int_0^L\sin\kappa_nx\,dx=\frac{1-\cos\kappa_nL}{\kappa_n^2}=\frac{1}{\kappa_n^2}.
$$

So $b_n=2q/(kL\kappa_n^2)=(qL/k)\,8/[\pi^2(2n+1)^2]$. At the top face every cosine equals one, and

$$
\frac{T(0,t)}{qL/k}=1-\sum_{n=0}^{\infty}\frac{8}{\pi^2(2n+1)^2}\,e^{-(2n+1)^2t/\tau_1},
\qquad \tau_1=\frac{4L^2}{\pi^2D}.
$$

The slowest time is $\tau_1=8.11$ ns. At $t=t_D$ the first exponent is $\pi^2/4\approx2.47$ and the second is nine times larger, so the first term suffices: the fraction is $1-0.81\,e^{-2.47}=0.93$. Setting the same single term equal to one tenth gives the 90% time,

$$
t_{90}=\tau_1\ln\frac{80}{\pi^2}=17.0\ \text{ns}.
$$

The criteria give 8 ns for the slowest decay time, 10 ns for the pulse, 17 ns for 90% of the layer's rise and 22 ns for half of a surface step. They share the scale $L^2/D$. The value 20 ns is a good one for "heat has crossed and the layer is nearly settled"; the relaxation time in an exponential is less than half of it.

## A layer in a transistor

Let a radio-frequency transistor dissipate 5 W per millimetre of device width, spread evenly over a strip 5 µm wide. The flux is

$$
q=\frac{50\ \text{W/cm}}{5\times10^{-4}\ \text{cm}}=10^5\ \text{W/cm}^2.
$$

With the rough value $C=2.6$ J/(cm³ K), the chosen diffusivity means $k=DC=1.30$ W/(cm K). The final rise across the layer is

$$
\frac{qL}{k}=\frac{10^5\times10^{-4}}{1.30}\ \text{K}=7.69\ \text{K},
$$

of which 7.16 K is present after 20 ns. The flux sets the size of the rise and leaves its timing unchanged, as long as the material constants do not vary with temperature.

## What lies below the layer

### A resistive boundary

The interface between GaN and its substrate resists heat flow. Let $R$ be the temperature drop across it per unit flux, and keep an ideal sink on its far side. The missing part $u$ now obeys $-k\,\partial u/\partial x=u/R$ at $x=L$. For $\cos(yx/L)$ this reads

$$
\frac{ky}{L}\sin y=\frac{\cos y}{R}
\quad\Longrightarrow\quad y\tan y=\frac{L}{kR},
$$

and the decay time is $\tau_R=L^2/(y^2D)$, with the smallest root $y$ for the slowest mode. The right side compares the layer's own resistance, $L/k=7.69$ m² K/GW, with that of the boundary. For a rough $R=20$ m² K/GW it is 0.385, which gives $y=0.583$ and $\tau_R=58.8$ ns.

The origin of this longer time appears when $L/(kR)$ is small. Then $y\tan y\approx y^2+y^4/3$, and solving to second order gives $1/y^2\approx kR/L+1/3$. Hence

$$
\tau_R\approx RCL+\frac{L^2}{3D}\approx52\ \text{ns}+7\ \text{ns}.
$$

The first term is the heat capacity of the layer discharging through the boundary, like a capacitor through a resistor. It grows as $L$, whereas the diffusive term grows as $L^2$. The boundary has introduced a second length, $kR$, and the pure $L^2/D$ law holds when $L\gg kR$. Here $kR$ is 2.6 µm, so the condition fails.

The 90% time grows from 17.0 to 130 ns. The final rise grows to $q(L/k+R)=27.7$ K, since $10^5$ W/cm² is 1 GW/m² and the two resistances add to 27.7 m² K/GW. Both values assume one-dimensional flow. With a resistive boundary below, more heat escapes sideways through the layer. The product method used further on for a finite strip then gives about 22 K and 100 ns at the centre of the 5 µm strip.

### A substrate that warms

A real substrate is not held at fixed temperature. Consider a deep SiC substrate in perfect contact with the layer, with conductivity $k_2$ and heat capacity $C_2$. Take the Laplace transform in time, $\tilde T(x,s)=\int_0^\infty e^{-st}T\,dt$. With $T=0$ initially, the heat equation in the layer becomes $s\tilde T=D\tilde T''$, with solution

$$
\tilde T=Ae^{-px}+Be^{px},\qquad p=\sqrt{s/D}.
$$

The flux carried by the first term is $kp=\sqrt{s}\,e_1$ times its value, where $e_1=\sqrt{kC}$. The second term carries flux the opposite way. In the deep substrate the decaying solution alone is allowed, and its flux is $\sqrt{s}\,e_2$ times its temperature, with $e_2=\sqrt{k_2C_2}$. Equal temperature and flux at $x=L$ give

$$
e_1(Ae^{-pL}-Be^{pL})=e_2(Ae^{-pL}+Be^{pL}).
$$

Collecting terms yields $B=rAe^{-2pL}$ with $r=(e_1-e_2)/(e_1+e_2)$. The steady flux at the top has transform $q/s$, so $\sqrt{s}\,e_1(A-B)=q/s$. Therefore

$$
\tilde T(0,s)=A+B=\frac{q}{e_1s^{3/2}}\,\frac{1+re^{-2pL}}{1-re^{-2pL}}
=\frac{q}{e_1s^{3/2}}\Big[1+2\sum_{n\ge1}r^ne^{-2npL}\Big].
$$

To return to time, use the surface-step solution. For a unit step its transform must be $e^{-px}/s$, so with $a=x/\sqrt D$ the function $\operatorname{erfc}(a/2\sqrt t)$ has transform $e^{-a\sqrt s}/s$. Integrating both over $a$ from a given value to infinity shows that $e^{-a\sqrt s}/s^{3/2}$ belongs to $2\sqrt t\,I(a/2\sqrt t)$, where $I(z)=\int_z^\infty\operatorname{erfc}(z')\,dz'$ and $I(0)=1/\sqrt\pi$. With $a=2nL/\sqrt D$,

$$
T(0,t)=\frac{2q\sqrt t}{e_1}\left[\frac{1}{\sqrt\pi}+2\sum_{n\ge1}r^nI\!\left(\frac{nL}{\sqrt{Dt}}\right)\right].
$$

For $t\ll t_D$ the sum is negligible and the rise is $2q\sqrt{t/(\pi kC)}$, independent of $L$: the top has not yet felt what lies below. The sum describes the return of that information. An ideal sink corresponds to $r=-1$, and a substrate of GaN to $r=0$.

For SiC, rough values $k_2=3.5$ W/(cm K) and $C_2=2.2$ J/(cm³ K) give $r=-0.203$. Since this is closer to 0 than to $-1$, the substrate acts more like a continuation of the GaN than like an ideal sink. At 20 ns the top has risen by 8.37 K, against 7.16 K on the ideal sink. With the boundary resistance included as well, the cell calculation gives 9.74 K.

On this deep substrate the temperature continues to rise, because $\sqrt t$ has no limit. A real substrate ends, and heat spreads sideways in it. The time for heat to cross it follows the same estimate: 100 µm of material with GaN's diffusivity would need $100^2\times20$ ns $=0.2$ ms. SiC, with $k_2/C_2\approx1.6$ cm²/s, needs about a third of that. Under a narrow strip the top nears its final temperature sooner, because much of the rise builds up close to the source, but the last part still takes microseconds. For the layer in perfect contact with 100 µm of SiC on an ideal sink, the 90% time is about 54 µs in one-dimensional flow. Under a single 5 µm strip it is about 14 µs, although half of the final rise of about 28 K is reached in roughly 130 ns. A transistor thus has a range of thermal times, of which 20 ns is the diffusion time across the GaN layer.

## Heat that spreads sideways

Return to the ideal sink and let the heated strip have finite width $w$ along $y$. If $g(x,t)$ and $h(y,t)$ each solve the one-dimensional heat equation, their product solves the two-dimensional one:

$$
\frac{\partial(gh)}{\partial t}=h\,D\frac{\partial^2g}{\partial x^2}+g\,D\frac{\partial^2h}{\partial y^2}.
$$

For a brief burst of heating, take $g$ as the layer's one-dimensional response and $h$ as an initially uniform strip spreading along $y$. At its centre,

$$
h(0,t)=\int_{-w/2}^{w/2}\frac{e^{-y^2/4Dt}}{\sqrt{4\pi Dt}}\,dy=\operatorname{erf}\!\left(\frac{w}{4\sqrt{Dt}}\right).
$$

Steady heating is a succession of bursts, so the rise is the time integral of $gh$. The factor $h$ starts at one and decreases. It removes more from the late part of the response than from the early part, which both lowers the final rise and brings the 90% time forward.

For the 5 µm strip the final rise is 0.984 of the one-dimensional value, and the 90% time is 16.2 ns instead of 17.0 ns. One-dimensional flow is a good description at the centre of this strip, though not at its edges. Now put the same 5 W/mm into a hot spot 0.5 µm wide. The flux is ten times larger, but the final rise is 0.419 of its one-dimensional value:

$$
0.419\times76.9\ \text{K}=32.2\ \text{K}.
$$

The 90% time falls to 9.2 ns. A narrow source is hotter and settles sooner, at fixed power and on the same ideal sink.

## When Fourier's law is strained

Heat in GaN is carried mainly by phonons. Suppose they all have speed $v$ and mean free path $\Lambda$. Those crossing a plane at angle $\vartheta$ to the $x$ axis carry the energy density of a place $\Lambda\cos\vartheta$ upstream. The net flux is then $-Cv\Lambda\langle\cos^2\vartheta\rangle\,\partial T/\partial x$. The average over directions is $1/3$, so $k=Cv\Lambda/3$ and $D=v\Lambda/3$. A rough $v=5$ km/s gives $\Lambda=3D/v=30$ nm. Straight flight across the layer would take $L/v=0.2$ ns, a hundredth of the diffusion time: the many changes of direction make the crossing slow.

The layer is 33 such paths thick, and the correction comes from its faces. Let each face absorb all arriving phonons and emit at its own temperature $T_w$. Isotropic phonons send a flux $vCT/4$ one way through a plane. When a net flux $J$ flows, its $\cos\vartheta$ part adds $J/2$ in the forward direction. Equating emission to the forward flux just inside the hot face gives

$$
\frac{vCT_w}{4}=\frac{vCT}{4}+\frac{J}{2}
\quad\Longrightarrow\quad T_w-T=\frac{2J}{vC}.
$$

The cold face adds an equal drop. The total difference is $JL/k+4J/(vC)$, and with $k=Cv\Lambda/3$ the flux relative to Fourier's value is

$$
\frac{J}{J_{\rm F}}=\frac{1}{1+4k/(vCL)}=\frac{1}{1+4\Lambda/(3L)}.
$$

This gives 0.96 for $\Lambda=30$ nm, and a numerical solution of the steady transport equation gives the same two figures. For $\Lambda=L$ the formula gives 0.43 and the transport equation 0.415. The approximation assumed nearly isotropic phonons, yet it errs by about 3% even there. Real phonons have a wide range of paths. Any whose path is comparable with the layer carry much less heat than Fourier's law assigns to them, so the 4% correction of the single-path model is probably too small. The 30 nm figure results from giving the whole heat capacity one speed, whereas in GaN near room temperature much of the heat is carried by phonons with paths of hundreds of nanometres. Such paths are comparable with the layer and with the 0.5 µm hot spot, so the Fourier results for that hot spot are the least reliable ones here.

## Beside a real device

A GaN layer near 1 µm thick, on SiC and dissipating a few watts per millimetre, is a realistic radio-frequency structure. The material values used here are rough. Pure bulk GaN conducts better near room temperature, roughly 2 W/(cm K), which would shorten $t_D$ to about 13 ns. Heating works the other way. If $k$ varies roughly as $T^{-1.2}$ and $C$ is 1.15 times larger at 450 K than at 300 K, then a diffusivity of 0.5 cm²/s at 300 K falls to 0.267 cm²/s at 450 K, and $t_D$ rises from 20 to 37 ns. Real devices also depart strongly from the ideal sink. With the boundary resistance chosen here, the 90% time at the centre of the 5 µm strip moves from 16 to about 100 ns even before the substrate's warming is counted. That resistance depends strongly on how the interface was grown, so this figure shows the size of the effect and does not characterise every device.

For pulses much shorter than 20 ns, the top of the layer warms as though the GaN were infinitely deep. The rise follows $2q\sqrt{t/(\pi kC)}$ only until heat has spread across the width of the source: under the 0.5 µm hot spot it is already 15% below that law at 1 ns. How soon the layer settles depends on its surroundings: a resistive boundary or a warming substrate can delay it well beyond 20 ns, while under a narrow hot spot on an ideal sink it settles sooner. Once it has settled, and as long as $k$ stays constant, the temperature difference across it is nearly constant: $qL/k$ in one-dimensional flow, and less where heat spreads sideways. The boundary and substrate then govern the remaining change. If the layer becomes much hotter, its falling conductivity increases the difference again.

## Numbers as computed

```
Diffusivity D: 0.50 cm^2/s
Layer thickness L: 1.0 um
Diffusion time L^2/D: 20.0 ns
Diffusion time L^2/D, converted: 2.00e-08 s
Time for rms pulse spread L: 10.0 ns
Computed rms spread at that time: 1.000 um
Surface-step fraction at depth L at L^2/D: 0.479
Half-rise time at depth L: 22.0 ns
Half-rise time at depth 2L: 87.9 ns
Ratio of these half-rise times: 4.00
Slowest layer time, ideal sink: 8.11 ns
Top-face fraction of final rise at L^2/D: 0.931
90% rise time, ideal sink: 17.0 ns
Rough heat capacity C of GaN: 2.6 J/(cm^3 K)
Conductivity k = D C: 1.30 W/(cm K)
Dissipated power per device width: 5.0 W/mm
Heated strip width: 5.0 um
Heat flux q: 100. kW/cm^2
Final rise across layer, ideal sink: 7.69 K
Top-face rise at L^2/D, ideal sink: 7.16 K
Layer resistance L/k: 7.69 m^2 K/GW
Rough boundary resistance R: 20.0 m^2 K/GW
Ratio L/(k R): 0.385
Root y of y tan y = L/(k R): 0.583
Slowest time with R: 58.8 ns
90% rise time with R: 130. ns
Final top-face rise with R: 27.7 K
Rough SiC conductivity: 3.5 W/(cm K)
Rough SiC heat capacity: 2.2 J/(cm^3 K)
Heat-wave reflection coefficient: -0.203
Rise at L^2/D on SiC, no R: 8.37 K
Rise at L^2/D on SiC, with R: 9.74 K
5 um strip: final rise / 1D rise: 0.984
5 um strip: 90% rise time: 16.2 ns
Narrow hot-spot width: 0.50 um
Narrow hot spot: final rise / 1D rise: 0.419
Narrow hot spot: 90% rise time: 9.17 ns
Narrow hot spot: final rise, same power: 32.2 K
Reference temperature: 300. K
Hot operating temperature: 450. K
Rough exponent in k ~ T^(-p), p: 1.2
Rough heat capacity ratio, hot/reference: 1.15
Diffusivity when hot: 0.267 cm^2/s
Diffusion time when hot: 37.4 ns
Rough mean phonon speed: 5.0 km/s
Mean free path 3D/v: 30.0 nm
Straight-flight time L/v: 0.200 ns
Heat flow / Fourier value, path 3D/v: 0.961
Heat flow / Fourier value, path L: 0.415
```
